# Bond order and silicon separation in an ionized oxygen vacancy

Suppose an oxygen vacancy in SiO$_2$ is treated as a trap with one fixed energy level. The energy needed to remove an electron then equals the energy released when an electron returns. This fails if the two silicon atoms beside the vacancy move after ionization. In the model example below, the two energies differ by 0.72 eV, and a rigid trap misses all of it. To find the motion, we must know what the removed electron was doing for the bond.

## 1. Two hybrids at a fixed distance

Removing the bridging oxygen from Si–O–Si leaves two silicon atoms facing each other at a separation $d$. Each contributes one hybrid orbital pointing into the vacancy, $|a\rangle$ or $|b\rangle$. I take these as orthonormal, with the same site energy $\varepsilon$ and with coupling $\langle a|H|b\rangle=-t$, where $t>0$. The neutral vacancy has $n=2$ electrons in this pair of orbitals and the positive vacancy has $n=1$. For now the electrons are independent.

In the basis $(|a\rangle,|b\rangle)$,

$$H=\begin{pmatrix}\varepsilon&-t\\-t&\varepsilon\end{pmatrix},\qquad |\pm\rangle=\frac{|a\rangle\pm|b\rangle}{\sqrt2}.$$

Acting on $|\pm\rangle$, the diagonal part gives $\varepsilon$ and the coupling gives $\mp t$, so $E_\pm=\varepsilon\mp t$. The even state $|+\rangle$ is bonding. It holds both electrons of the neutral vacancy, with opposite spins, and the single electron of the positive one.

Define the bond order as

$$B=\tfrac12\langle h\rangle,\qquad h=\sum_\sigma\left(a_\sigma^\dagger b_\sigma+b_\sigma^\dagger a_\sigma\right).$$

To see what this counts, insert $a_\sigma=(c_{+\sigma}+c_{-\sigma})/\sqrt2$ and $b_\sigma=(c_{+\sigma}-c_{-\sigma})/\sqrt2$, where $c_{\pm\sigma}$ removes an electron from $|\pm\rangle$. The cross terms cancel between $a^\dagger b$ and $b^\dagger a$, leaving $h=N_+-N_-$. Thus $B$ is half the number of bonding electrons minus half the number of antibonding electrons. With $n$ bonding electrons,

$$B_n=\frac n2,\qquad B_2=1,\qquad B_1=\frac12 .$$

The bond order is halved at every separation for which $t>0$.

The definition matters. The off-diagonal density matrix element, summed over spin, is $P_{ab}=n/2$. Its square would fall from 1 to 1/4. The spin-resolved index $2\sum_\sigma (P^\sigma_{ab})^2$, with $P^\sigma_{ab}=1/2$ for each occupied spin, gives $2(\tfrac14+\tfrac14)=1$ and then $2\cdot\tfrac14=\tfrac12$, in agreement with $B$. This form will be used for a molecule in section 5.

**A second case: unequal sites.** Let the site energies be $\varepsilon\pm\Delta/2$. The lower level is $\varepsilon-\tfrac12\sqrt{\Delta^2+4t^2}$. The coupling enters the Hamiltonian as $-th$, so the derivative of the energy with respect to $t$ is $-\langle h\rangle=-2B$. Hence

$$B_n=-\frac n2\frac{d}{dt}\left(-\tfrac12\sqrt{\Delta^2+4t^2}\right)=\frac{n\,t}{\sqrt{\Delta^2+4t^2}} .$$

At $\Delta=0$ this returns $n/2$. At fixed $\Delta$ and $t$ the ratio is still one half, but both bond orders vanish for $\Delta\gg t$. That limit resembles the puckered positive vacancy, in which one silicon moves back through the plane of its oxygen neighbours and the hole localizes. There $\Delta$ itself changes on ionization, so the fixed-geometry ratio no longer compares the two relaxed states. From here on I treat the symmetric configuration, $\Delta=0$.

## 2. Letting the silicon atoms move

Now let the coupling depend on distance, with $t'(d)<0$: the hybrids couple less as they separate. All other energy goes into $W(d)$, which contains the short-range core repulsion and the strain of the oxide network. I assume that $\varepsilon$ does not depend on $d$, and that $\varepsilon$ and $W$ are the same in both charge states. Then

$$E_n(d)=n[\varepsilon-t(d)]+W(d),\qquad E_n'(d)=-n\,t'(d)+W'(d).$$

Since $t'<0$, the first term of $E_n'$ is positive and pulls the atoms together. The strength of the pull is $n|t'|=2B_n|t'|$, so halving the bond order halves the bonding force at a given distance.

Let $d_2$ and $d_1$ be the separations of lowest energy for $n=2$ and $n=1$, both inside the allowed range. At $d_2$ the neutral forces balance, so $W'(d_2)=2t'(d_2)$. Remove one electron before the atoms move:

$$E_1'(d_2)=-t'(d_2)+2t'(d_2)=t'(d_2)<0 .$$

The energy falls as $d$ increases. There is a net outward force $|t'(d_2)|$, the pull that the missing electron used to supply.

This local argument leaves open a distant second minimum at shorter $d$. To exclude it, write down what lowest energy means for each charge state:

$$E_1(d_1)\le E_1(d_2),\qquad E_2(d_2)\le E_2(d_1).$$

Add them and collect terms at equal distance. With $D(d)=E_1(d)-E_2(d)$,

$$D(d_1)\le D(d_2).$$

Here $D=-\varepsilon+t(d)$, because $W$ cancels. Therefore $t(d_1)\le t(d_2)$, and since $t$ decreases with distance, $d_1\ge d_2$. Equality is impossible because $E_1'(d_2)\neq0$. Hence $d_1>d_2$, whatever the shape of $W$. In a test with 300 irregular backgrounds $W$, the positive state was never the shorter one.

The proof also shows where the assumptions enter. If ionization adds a distance-dependent energy $\delta W(d)$, for example from polarization of the surroundings, then $D'=t'+\delta W'$. Lengthening is still guaranteed if this is negative throughout, but a sufficiently strong inward contribution could cancel it.

**Limit: linear coupling and a harmonic background.** Take $t=t_r-g(d-d_r)$ with $g>0$, and $W=\tfrac12k(d-d_*)^2$. Force balance reads $ng+k(d_n-d_*)=0$, so

$$d_n=d_*-\frac{ng}{k},\qquad d_1-d_2=\frac gk .$$

Two electrons shorten the separation by $2g/k$ from its unbonded value, and removing one gives back half of that. As $k\to\infty$ the network is rigid and the shift vanishes, although the bond order is still halved.

## 3. How large is the shift?

For a general $W$, let $n$ vary continuously from 2 to 1. This is a mathematical path between the two states. Differentiate the balance condition $-n\,t'(d_n)+W'(d_n)=0$ with respect to $n$:

$$-t'(d_n)+\left[-n\,t''(d_n)+W''(d_n)\right]\frac{dd_n}{dn}=0 .$$

The bracket is $E_n''(d_n)$. If it stays positive along a branch joining the two minima,

$$\frac{dd_n}{dn}=\frac{t'(d_n)}{E_n''(d_n)}<0,\qquad d_1-d_2=\int_1^2\frac{|t'(d_n)|}{E_n''(d_n)}\,dn .$$

In the linear limit above, the integrand is the constant $g/k$, as it should be. A quicker estimate expands $E_1$ to second order about $d_2$ and gives $|t'(d_2)|/E_1''(d_2)$.

**Numbers.** I use round model parameters in

$$t=t_0e^{-(d-d_{\rm ref})/\lambda},\qquad W=R_0e^{-(d-d_{\rm ref})/\rho}+\tfrac12K(d-d_{\rm net})^2,$$

with $t_0=2.5$ eV, $d_{\rm ref}=240$ pm, $\lambda=120$ pm, $R_0=1.2$ eV, $\rho=40$ pm, $K=30$ N/m and $d_{\rm net}=300$ pm. The last length is the separation the network alone would prefer.

The neutral minimum is at 239.3 pm, where $t=2.515$ eV. The two-electron pull is

$$\frac{2t}{\lambda}=\frac{2(2.515\ \text{eV})}{120\ \text{pm}}=6.72\ \text{nN}.$$

It balances 4.89 nN of core repulsion and 1.82 nN from the network, up to rounding. Removing one electron leaves 3.36 nN outward, half of the original pull. The positive minimum is at 279.6 pm, so the separation grows by 40.3 pm. The integral over $n$ gives the same value.

The one-step estimate gives 27.0 pm, about a third too small. The curvature explains why. At $d_2$,

$$E_1''=-\frac{t}{\lambda^2}+\frac{R_0}{\rho^2}e^{-(d_2-d_{\rm ref})/\rho}+K\approx-28+122+30=124\ \text{N/m}.$$

At $d_1$ the same three terms are about $-20$, $45$ and $30$ N/m, which sum to 55 N/m. The repulsion fades as the atoms separate, so the potential softens. Integrating $E_1''$ from $d_2$ to $d_1$ must give the initial force, so the average curvature is $3.36\ \text{nN}/40.3\ \text{pm}\approx83$ N/m, well below the starting value.

**What this means for the trap.** At fixed $d$, removing an electron to the zero of energy costs $D(d)=t(d)-\varepsilon$. The two relaxation energies are

$$\Lambda_+=E_1(d_2)-E_1(d_1),\qquad \Lambda_0=E_2(d_1)-E_2(d_2).$$

Their sum is

$$\Lambda_++\Lambda_0=D(d_2)-D(d_1)=t(d_2)-t(d_1).$$

Numerically, $0.364+0.353=0.717$ eV, equal to $2.515-1.798$ eV. The bonding level lies 2.515 eV below $\varepsilon$ while the trap is neutral, and 1.798 eV below it after the positive trap has relaxed. This is the 0.72 eV lost by the rigid-level picture. Between relaxed states, the removal energy is $-\varepsilon+2.515-0.364=-\varepsilon+2.151$ eV, between the two vertical values.

## 4. Electron repulsion

The independent-electron result has a suspicious limit. As $t\to0$, the neutral bond order remains 1 although the hybrids no longer interact. The missing ingredient is the cost $U$ of placing two electrons on the same hybrid. I take $U$ independent of $d$ and omit any further interaction between the sites.

With one electron, $U$ has no effect and $B_1=1/2$. With two electrons of opposite spin, the relevant normalized states are

$$|C\rangle=\frac{a_\uparrow^\dagger b_\downarrow^\dagger+b_\uparrow^\dagger a_\downarrow^\dagger}{\sqrt2}|0\rangle,\qquad
|I\rangle=\frac{a_\uparrow^\dagger a_\downarrow^\dagger+b_\uparrow^\dagger b_\downarrow^\dagger}{\sqrt2}|0\rangle .$$

In $|C\rangle$ the electrons are on different atoms; in $|I\rangle$ they share one. Moving either electron in either term of $|C\rangle$ produces a doubly occupied site. The spin-up operator stays on the left, so no sign appears. Each of the two terms yields both doubly occupied states, and therefore $h|C\rangle=2|I\rangle$. The Hamiltonian in this pair is

$$2\varepsilon+\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad
E=2\varepsilon+\frac U2-\frac12\sqrt{U^2+16t^2}.$$

The two combinations with a minus sign do not couple through $h$, because their hopping contributions cancel. They lie at $2\varepsilon$ and $2\varepsilon+U$, and the parallel-spin states also lie at $2\varepsilon$. All are above the root shown. Using $dE/dt=-2B$ again,

$$-2B_2=-\frac{8t}{\sqrt{U^2+16t^2}},\qquad B_2=\frac{4t}{\sqrt{U^2+16t^2}} .$$

For $U=0$ this is 1. For $U\gg4t$ it tends to $4t/U$, so the bond now disappears as $t\to0$ at fixed $U>0$. Since $B_1$ is unchanged, ionization at fixed $d$ multiplies the bond order by $B_1/B_2=\sqrt{U^2+16t^2}/(8t)$. This ratio is one half at $U=0$ and grows with $U$. Once $B_2<1/2$ it exceeds 1, and ionization raises the bond order.

**When does the bond still lengthen?** Neutral balance is now $W'(d_2)=2B_2t'(d_2)$, so

$$E_1'(d_2)=-t'(d_2)+2B_2t'(d_2)=(2B_2-1)\,t'(d_2).$$

This is negative if $B_2>1/2$. Squaring $8t>\sqrt{U^2+16t^2}$ gives $48t^2>U^2$, or

$$U<4\sqrt3\,t(d_2)\approx6.93\,t(d_2).$$

The global argument survives. We still have $D(d_1)\le D(d_2)$, now with $D'=(2B_2-1)t'$. At any $d\le d_2$ the coupling is at least $t(d_2)$, and $B_2$ increases with $t$, so $D$ decreases strictly over that whole range. A value $d_1<d_2$ would give $D(d_1)>D(d_2)$, a contradiction. Equality is again excluded by the nonzero force.

With $U=5$ eV, the neutral separation is 247.8 pm and $B_2=0.882$. The positive separation remains 279.6 pm. The lengthening is 31.8 pm, and the ratio of bond orders is $0.5/0.882=0.57$. With $U=25$ eV, chosen to violate the condition, $B_2=0.230$ and the neutral separation is 302.9 pm. Ionization now shortens the distance, because the single electron binds more strongly than the correlated pair.

The crossover in this example must be found with the geometry relaxed. At $B_2=1/2$ both charge states feel the same force, so their balance points coincide at 279.6 pm. This gives $U=6.928\times1.798\approx12.5$ eV. The value 17.43 eV in the numerical output answers a different question: it is the threshold with $t$ held at its value for the $U=0$ neutral geometry.

## 5. A check on real silicon hybrids

Disilane, H$_3$Si–SiH$_3$, also has a bond between two silicon hybrids. I compare it with its cation at the Hartree–Fock level in the 6-31G* basis, with rigid SiH$_3$ groups. The calculation leaves out electron correlation, the oxygen neighbours and the oxide network. It tests the mechanism and does not predict distances in SiO$_2$.

The spin-resolved Mayer bond order, which extends the index of section 1 to overlapping orbitals, is 0.938 for the neutral molecule. Removing an electron at the same geometry gives 0.474, a ratio of 0.51. At the cation's own minimum it is 0.448, a ratio of 0.48. By this index the bond order is nearly halved. These values come from one small basis, and their convergence with basis size is not established here. The number depends on how the density is divided between overlapping atoms, and another index can give a clearly different ratio (the same spin-resolved index in Löwdin-orthogonalized orbitals gives 0.65 at fixed geometry in 6-31G*), so the exact halving of section 1 belongs to the two-orbital model.

The Si–Si distance grows from 236 to 265 pm. The cation's well is soft, so its position is sensitive to the setup: flattening the SiH$_3$ groups to an H–Si–Si angle of about 99° lowers the cation by about 0.7 eV and moves its minimum to about 270 pm. The highest occupied level rises from $-10.84$ to $-10.06$ eV between these distances, and the test found it rising from point to point across the scan. With the other orbitals frozen, this plays the part of the condition $t'<0$: if the level losing an electron rises as the atoms separate, removing that electron favours a longer bond.

If the remaining orbitals are frozen, the cation energy is the neutral energy minus that level, and the minimum lies at 283 pm. Loss of the bonding electron alone thus gives a lengthening of 47 pm. Letting the orbitals adjust reduces it to 29 pm. The energy gained by adjustment must therefore be larger at 265 pm than at 283 pm, which is an inward contribution of the kind called $\delta W$ in section 2. It weakens the lengthening but does not reverse it. These sizes are for the 6-31G* basis only.

The cation's spin is shared equally between the two halves. The calculation started from a symmetric state, so this confirms that the symmetric configuration was followed; it does not show that a localized hole would be higher in energy. The same restriction applies to the vacancy model: it compares the neutral and positive states of the symmetric silicon pair, and competition with the puckered configuration requires the additional coordinate that changes $\Delta$.

## Computed values

```
Model: t0 = 2.5 eV, d_ref = 240 pm, lambda = 120 pm
Model: R0 = 1.2 eV, rho = 40 pm
Model: K = 30 N/m, d_net = 300 pm
Bond order, U=0: neutral 1.000, positive 0.500
Neutral separation d2 = 239.3 pm
Positive separation d1 = 279.6 pm
Lengthening d1-d2 = 40.3 pm
Lengthening from integral over n = 40.3 pm
One-step harmonic estimate = 27.0 pm
Coupling t(d2) = 2.515 eV, t(d1) = 1.798 eV
At d2: two-electron bonding pull = 6.72 nN
At d2: core repulsion push = 4.89 nN
At d2: network push = 1.82 nN
Net outward force after removal = 3.36 nN
Relaxation energy, positive state = 0.364 eV
Relaxation energy, neutral state = 0.353 eV
Sum of relaxation energies = 0.717 eV
Limit of U at t(d2) = 17.43 eV, U/t = 6.928
U = 5 eV: neutral d = 247.8 pm, positive d = 279.6 pm
U = 5 eV: neutral bond order = 0.882, t = 2.342 eV
U = 25 eV: neutral d = 302.9 pm, positive d = 279.6 pm
U = 25 eV: neutral bond order = 0.230, t = 1.480 eV
Random backgrounds: 300 trials, 300 longer, 0 unchanged on grid, 0 shorter
Disilane HF/6-31G*: rigid Si-H = 148 pm, scan 210 to 330 pm
Disilane neutral Si-Si = 236 pm
Disilane cation Si-Si = 265 pm
Disilane cation, frozen orbitals, Si-Si = 283 pm
Mayer order, neutral at its minimum = 0.938
Mayer order, cation at neutral minimum = 0.474
Mayer order, cation at its minimum = 0.448
Cation spin on one SiH3 half = 0.500
Highest occupied level at neutral minimum = -10.84 eV
Highest occupied level at cation minimum = -10.06 eV
```
